# Grid, edge and elimination settings for an atom-conserving terrace diffusion solver: a program that tests the result

```python
"""Adatom diffusion on one terrace between two atomic steps, finite volumes.

Result under test: in steady state
    deposited = desorbed + incorporated at both edges
holds to rounding error on any grid, and the solution converges to the
closed solution of  D n'' - n/tau + F = 0  with
    D n'(0) = ka (n(0) - neq),   -D n'(L) = kd (n(L) - neq).
Symbols: n adatom density, neq its equilibrium value, u = n - neq,
F deposition flux, D diffusion coefficient, tau desorption time,
ka, kd attachment rates at the ascending (x=0) and descending (x=L) edge,
Ja, Jd atoms incorporated there per step length and time.
Units of the example: nm, s, eV, K.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq

EPS = np.finfo(float).eps


def conductances(widths, p, half_cell=True):
    """Face conductances and the two edge conductances."""
    faces = 2 * p["D"] / (widths[:-1] + widths[1:])
    on = 1.0 if half_cell else 0.0
    edge_a = p["ka"] / (1 + on * p["ka"] * widths[0] / (2 * p["D"]))
    edge_d = p["kd"] / (1 + on * p["kd"] * widths[-1] / (2 * p["D"]))
    return faces, edge_a, edge_d


def solve_network(widths, p, half_cell=True):
    """Elimination without subtractions; returns u, Ja, Jd, leaks, sources."""
    faces, edge_a, edge_d = conductances(widths, p, half_cell)
    g = faces.tolist()
    leak = (widths / p["tau"]).tolist()
    source = (widths * (p["F"] - p["neq"] / p["tau"])).tolist()
    leak[0] += edge_a
    leak[-1] += edge_d
    for i in range(len(g)):
        share = g[i] / (leak[i] + g[i])
        leak[i + 1] += leak[i] * share
        source[i + 1] += source[i] * share
    u = [0.0] * len(leak)
    u[-1] = source[-1] / leak[-1]
    for i in range(len(g) - 1, -1, -1):
        u[i] = (source[i] + g[i] * u[i + 1]) / (leak[i] + g[i])
    return np.array(u), edge_a * u[0], edge_d * u[-1], leak, source


def solve_assembled(widths, p):
    """Same equations, ordinary assembled tridiagonal matrix."""
    faces, edge_a, edge_d = conductances(widths, p)
    diagonal = widths / p["tau"]
    diagonal[:-1] += faces
    diagonal[1:] += faces
    diagonal[0] += edge_a
    diagonal[-1] += edge_d
    band = np.zeros((3, len(widths)))
    band[0, 1:] = -faces
    band[1] = diagonal
    band[2, :-1] = -faces
    u = solve_banded((1, 1), band, widths * (p["F"] - p["neq"] / p["tau"]))
    return u, edge_a * u[0], edge_d * u[-1]


def budget(widths, u, Ja, Jd, p):
    """Deposited, desorbed, and relative balance defect."""
    deposited = p["F"] * math.fsum(widths)
    desorbed = math.fsum(widths * (p["neq"] + u) / p["tau"])
    scale = max(deposited, p["neq"] * math.fsum(widths) / p["tau"])
    defect = math.fsum([deposited, -desorbed, -Ja, -Jd]) / scale
    return deposited, desorbed, abs(defect)


def closed_solution(x, p):
    """Closed profile u(x) and edge fluxes."""
    lam = math.sqrt(p["D"] * p["tau"])
    G = p["F"] - p["neq"] / p["tau"]
    al, be = p["ka"] * lam / p["D"], p["kd"] * lam / p["D"]
    S, C = math.sinh(p["L"] / lam), math.cosh(p["L"] / lam)
    det = (1 + al * be) * S + (al + be) * C
    A = (be + al * C + al * be * S) / det
    B = al * (A - 1)
    u = G * p["tau"] * (1 - A * np.cosh(x / lam) - B * np.sinh(x / lam))
    Ja = G * lam * al * (S + be * (C - 1)) / det
    Jd = G * lam * be * (S + al * (C - 1)) / det
    return u, Ja, Jd


def uniform(N, p):
    return np.full(N, p["L"] / N)


def nodal_defect(N, p):
    """Balance defect of a nodal scheme with one-sided edge derivatives."""
    h, D = p["L"] / N, p["D"]
    M, rhs = np.zeros((N + 1, N + 1)), np.zeros(N + 1)
    for i in range(1, N):
        M[i, i - 1:i + 2] = [D / h**2, -2 * D / h**2 - 1 / p["tau"], D / h**2]
        rhs[i] = -(p["F"] - p["neq"] / p["tau"])
    M[0, :3] = np.array([-3, 4, -1]) * D / (2 * h)
    M[0, 0] -= p["ka"]
    M[N, N - 2:] = np.array([-1, 4, -3]) * D / (2 * h)
    M[N, N] -= p["kd"]
    u = np.linalg.solve(M, rhs)
    weights = np.full(N + 1, h)
    weights[[0, -1]] = h / 2
    lost = weights @ (p["neq"] + u) / p["tau"] + p["ka"]*u[0] + p["kd"]*u[-1]
    return abs(p["F"] * p["L"] - lost) / (p["F"] * p["L"])


def moving_frame_fluxes(v, p):
    """Edge fluxes when the steps move at speed v toward +x."""
    D, tau, L = p["D"], p["tau"], p["L"]
    root = math.sqrt(v * v + 4 * D / tau)
    r1, r2 = (-v - root) / (2 * D), (-v + root) / (2 * D)
    e1, e2 = math.exp(r1 * L), math.exp(-r2 * L)
    flat = p["F"] * tau
    M = np.array([[D*r1 + v - p["ka"], (D*r2 + v - p["ka"]) * e2],
                  [(-D*r1 - v - p["kd"]) * e1, -D*r2 - v - p["kd"]]])
    rhs = np.array([p["ka"] * (flat - p["neq"]) - v * flat,
                    p["kd"] * (flat - p["neq"]) + v * flat])
    A, B = np.linalg.solve(M, rhs)
    n0, nL = flat + A + B * e2, flat + A * e1 + B
    return p["ka"] * (n0 - p["neq"]), p["kd"] * (nL - p["neq"])


# ---- balance on random grids and parameters, growth and sublimation ----
rng = np.random.default_rng(7)
worst_random = 0.0
for trial in range(300):
    N = int(rng.integers(1, 300))
    w = rng.uniform(0.2, 2.0, N)
    q = {"D": 10**rng.uniform(-2, 5), "tau": 10**rng.uniform(-1, 4),
         "ka": 10**rng.uniform(-3, 5), "kd": 10**rng.uniform(-3, 5),
         "F": rng.uniform(0, 2)}
    q["neq"] = rng.uniform(0, 2) * q["tau"]
    u, Ja, Jd, _, _ = solve_network(w, q)
    defect = budget(w, u, Ja, Jd, q)[2]
    assert defect < 4 * (N + 4) * EPS
    worst_random = max(worst_random, defect)

# ---- accuracy, and two schemes that separate balance from accuracy ----
test = {"L": 3.0, "D": 1.0, "tau": 1.0, "ka": 5.0, "kd": 0.7,
        "F": 1.0, "neq": 0.2}
errors, crude_errors, crude_defects = [], [], []
for N in (100, 200):
    w = uniform(N, test)
    centres = np.cumsum(w) - w / 2
    exact_u, exact_a, exact_d = closed_solution(centres, test)
    u, Ja, Jd, _, _ = solve_network(w, test)
    errors.append([np.max(abs(u - exact_u)), abs(Ja/exact_a - 1),
                   abs(Jd/exact_d - 1)])
    u, Ja, Jd, _, _ = solve_network(w, test, half_cell=False)
    crude_errors.append(abs(Ja / exact_a - 1))
    crude_defects.append(budget(w, u, Ja, Jd, test)[2])
    assert crude_defects[-1] < 4 * (N + 4) * EPS
orders = np.log2(np.array(errors[0]) / np.array(errors[1]))
crude_order = math.log2(crude_errors[0] / crude_errors[1])
nodal = [nodal_defect(N, test) for N in (100, 200)]
nodal_order = math.log2(nodal[0] / nodal[1])
assert np.all(abs(orders - 2) < 0.1)
assert abs(crude_order - 1) < 0.1
assert abs(nodal_order - 2) < 0.2 and nodal[1] > 1e-6

# ---- worked example: rough regime of slow silicon (111) epitaxy ----
ex = {"L": 1000.0, "D": 5e7, "tau": 2.0, "ka": 1e5, "kd": 2.5e4,
      "F": 1.5, "neq": 1.5}
T = 1400.0
L, D = ex["L"], ex["D"]
kT = const.k * T / const.e
a_si = const.physical_constants["lattice parameter of silicon"][0] * 1e9
layer_density = 8 / (math.sqrt(3) * a_si**2)
step_height = a_si / math.sqrt(3)
mass = 28.0855 * const.atomic_mass
vapour_flux = ex["neq"] / ex["tau"] * 1e18
p_torr = vapour_flux * math.sqrt(2*math.pi*mass*const.k*T) / const.torr

cells = 200
w = uniform(cells, ex)
u, Ja, Jd, _, _ = solve_network(w, ex)
deposited, desorbed, defect = budget(w, u, Ja, Jd, ex)
centres = np.cumsum(w) - w / 2
exact_u, exact_a, exact_d = closed_solution(centres, ex)
flux_error = max(abs(Ja / exact_a - 1), abs(Jd / exact_d - 1))
assert flux_error < 1e-6 and np.max(abs(u / exact_u - 1)) < 1e-4
still_a, still_d = moving_frame_fluxes(0.0, ex)
assert abs(still_a / exact_a - 1) < 1e-7 and abs(still_d / exact_d - 1) < 1e-7

resistance = 1 / ex["ka"] + 1 / ex["kd"] + L / D
split = Ja / (Ja + Jd)
thin_split = (1 / ex["kd"] + L / (2 * D)) / resistance
assert abs(split / thin_split - 1) < 0.01
speed = (Ja + Jd) / layer_density
growth = speed * step_height / L * 60

# ---- rounding: elimination without subtractions against assembled matrix ----
rounding = []
for N in (10, 200, 20000):
    w_n = uniform(N, ex)
    un, an, dn, _, _ = solve_network(w_n, ex)
    us, as_, ds = solve_assembled(w_n, ex)
    assert np.max(abs(us / un - 1)) < 1e-4
    rounding.append((N, budget(w_n, un, an, dn, ex)[2],
                     budget(w_n, us, as_, ds, ex)[2]))
    assert rounding[-1][1] < 4 * (N + 4) * EPS
assert rounding[-1][2] > 100 * rounding[-1][1]

# ---- neglected step motion ----
v = speed
for _ in range(50):
    move_a, move_d = moving_frame_fluxes(v, ex)
    v = (move_a + move_d) / layer_density
shift = move_a - exact_a
shift_estimate = v * ex["neq"] * (L / D) / resistance
assert abs(shift / shift_estimate - 1) < 0.05

# ---- slowest relaxation of the profile ----
faces, edge_a, edge_d = conductances(w, ex)
diag = w / ex["tau"]
diag[:-1] += faces
diag[1:] += faces
diag[0] += edge_a
diag[-1] += edge_d
rate = eigh_tridiagonal(diag / w[0], -faces / w[0], eigvals_only=True,
                        select="i", select_range=(0, 0))[0]
ca, cd = ex["ka"] / D, ex["kd"] / D
wave = brentq(lambda s: (s*s - ca*cd) * math.sin(s*L)
              - s * (ca + cd) * math.cos(s*L), 1e-6 / L, math.pi / L,
              xtol=1e-15)
assert abs(rate / (D * wave**2 + 1 / ex["tau"]) - 1) < 1e-4
transit = L / speed

# ---- neglected island nucleation, site blocking, current-driven drift ----
step_energy = 0.2
supersat = np.max(u) / ex["neq"]
drive = kT * math.log1p(supersat)
barrier = math.pi * step_energy**2 / (layer_density * drive)
attempts = D * (ex["neq"] + np.max(u))**2 * L**2 * transit
log10_islands = (math.log(attempts) - barrier / kT) / math.log(10)
critical_energy = math.sqrt(math.log(attempts) * kT * drive
                            * layer_density / math.pi)
field_v_cm, charge = 5.0, 0.1
drift = D * charge * field_v_cm * 1e-7 / kT

# ---- printed numbers ----
print(f"Terrace width {L:.0f} nm; temperature {T:.0f} K; kT {kT:.4f} eV")
print(f"D {D:.2e} nm^2/s = {D*1e-14:.2e} cm^2/s; tau {ex['tau']:.1f} s")
print(f"F {ex['F']:.2f}, neq/tau {ex['neq']/ex['tau']:.3f} nm^-2 s^-1")
print(f"neq {ex['neq']:.2f} nm^-2; equivalent vapour {p_torr:.2e} Torr")
print(f"ka {ex['ka']:.2e}, kd {ex['kd']:.2e} nm/s")
print(f"Diffusion length {math.sqrt(D*ex['tau']):.0f} nm")
print(f"Layer density {layer_density:.3f} nm^-2; height {step_height:.4f} nm")
w4 = uniform(4, ex)
u4, a4, d4, leak4, source4 = solve_network(w4, ex)
f4, ea4, ed4 = conductances(w4, ex)
print(f"4 cells: face {f4[0]:.1f}, edges {ea4:.2f}, {ed4:.2f} nm/s")
print(f"4 cells: h/tau {w4[0]/ex['tau']:.1f} nm/s; h*G "
      f"{w4[0]*(ex['F']-ex['neq']/ex['tau']):.2f} nm^-1 s^-1")
for i in range(4):
    print(f" cell {i+1}: leak {leak4[i]:.3f} nm/s, source {source4[i]:.4f}"
          f" nm^-1 s^-1, u {u4[i]:.7f} nm^-2")
dep4, des4, def4 = budget(w4, u4, a4, d4, ex)
print(f"4 cells: Ja {a4:.4f}, Jd {d4:.4f}, desorbed {des4:.4f} nm^-1 s^-1")
print(f"4 cells: relative balance defect {def4:.1e}")
print(f"{cells} cells: deposited {deposited:.4f} nm^-1 s^-1")
print(f"{cells} cells: desorbed {desorbed:.4f} nm^-1 s^-1")
print(f"{cells} cells: Ja {Ja:.4f}, Jd {Jd:.4f} nm^-1 s^-1")
print(f"Closed solution: Ja {exact_a:.4f}, Jd {exact_d:.4f} nm^-1 s^-1")
print(f"Largest relative flux error, {cells} cells: {flux_error:.1e}")
print(f"Desorbed fraction {desorbed/deposited:.4f}")
print(f"Ascending-edge share {split:.4f}; thin-terrace {thin_split:.4f}")
print(f"Excess at edges {Ja/ex['ka']:.6f}, {Jd/ex['kd']:.6f} nm^-2")
print(f"Largest excess {np.max(u):.6f} nm^-2 at x = "
      f"{centres[np.argmax(u)]:.1f} nm")
print(f"Step speed {speed:.2f} nm/s; growth rate {growth:.3f} nm/min")
for N, net, mat in rounding:
    print(f"Balance defect, {N} cells: network {net:.1e}, matrix {mat:.1e}")
print(f"Worst defect in 300 random cases {worst_random:.1e}")
print("Test terrace: L=3, D=tau=F=1, ka=5, kd=0.7, neq=0.2 (no units)")
print(f"Orders: profile {orders[0]:.3f}, Ja {orders[1]:.3f}, "
      f"Jd {orders[2]:.3f}")
print(f"Errors, 200 cells: profile {errors[1][0]:.2e}, "
      f"Ja {errors[1][1]:.2e} relative")
print(f"No half cell, 200 cells: Ja error {crude_errors[1]:.2e}, "
      f"order {crude_order:.3f}, defect {crude_defects[1]:.1e}")
print(f"Nodal scheme: defect {nodal[0]:.2e} (100), {nodal[1]:.2e} (200), "
      f"order {nodal_order:.3f}")
print(f"Moving steps: Ja {move_a:.3f}, Jd {move_d:.3f} nm^-1 s^-1")
print(f"Moving steps: shift of Ja {shift:.3f}, estimate "
      f"{shift_estimate:.3f} nm^-1 s^-1")
print(f"Moving steps: Ja changes by {100*shift/exact_a:.2f} %, "
      f"Jd by {100*(move_d/exact_d-1):.2f} %")
print(f"Relaxation time {1e3/rate:.3f} ms; step transit {transit:.2f} s")
print(f"Adatom density {ex['neq']/layer_density:.4f} of a full double layer")
print(f"Largest supersaturation {100*supersat:.3f} %")
print(f"Island barrier {barrier:.2f} eV = {barrier/kT:.1f} kT "
      f"at step energy {step_energy:.2f} eV/nm")
print(f"log10 of islands per L x L terrace and transit {log10_islands:.1f}")
print(f"Step energy for about one island {critical_energy:.3f} eV/nm")
print(f"Drift at {field_v_cm:.0f} V/cm, charge {charge:.1f} e: "
      f"{drift:.1f} nm/s")
print("tests ok")
```

Running it gives:

```
Terrace width 1000 nm; temperature 1400 K; kT 0.1206 eV
D 5.00e+07 nm^2/s = 5.00e-07 cm^2/s; tau 2.0 s
F 1.50, neq/tau 0.750 nm^-2 s^-1
neq 1.50 nm^-2; equivalent vapour 4.23e-07 Torr
ka 1.00e+05, kd 2.50e+04 nm/s
Diffusion length 10000 nm
Layer density 15.659 nm^-2; height 0.3136 nm
4 cells: face 200000.0, edges 80000.00, 23529.41 nm/s
4 cells: h/tau 125.0 nm/s; h*G 187.50 nm^-1 s^-1
 cell 1: leak 80125.000 nm/s, source 187.5000 nm^-1 s^-1, u 0.0066597 nm^-2
 cell 2: leak 57331.604 nm/s, source 321.3688 nm^-1 s^-1, u 0.0083903 nm^-2
 cell 3: leak 44683.541 nm/s, source 437.2702 nm^-1 s^-1, u 0.0091886 nm^-2
 cell 4: leak 60177.948 nm/s, source 544.9169 nm^-1 s^-1, u 0.0090551 nm^-2
4 cells: Ja 532.7773, Jd 213.0610, desorbed 754.1617 nm^-1 s^-1
4 cells: relative balance defect 1.1e-16
200 cells: deposited 1500.0000 nm^-1 s^-1
200 cells: desorbed 754.0844 nm^-1 s^-1
200 cells: Ja 532.8349, Jd 213.0807 nm^-1 s^-1
Closed solution: Ja 532.8349, Jd 213.0807 nm^-1 s^-1
Largest relative flux error, 200 cells: 4.3e-08
Desorbed fraction 0.5027
Ascending-edge share 0.7143; thin-terrace 0.7143
Excess at edges 0.005328, 0.008523 nm^-2
Largest excess 0.009132 nm^-2 at x = 712.5 nm
Step speed 47.63 nm/s; growth rate 0.896 nm/min
Balance defect, 10 cells: network 1.5e-16, matrix 6.6e-16
Balance defect, 200 cells: network 7.6e-17, matrix 3.2e-15
Balance defect, 20000 cells: network 1.5e-13, matrix 1.0e-08
Worst defect in 300 random cases 2.3e-15
Test terrace: L=3, D=tau=F=1, ka=5, kd=0.7, neq=0.2 (no units)
Orders: profile 1.985, Ja 2.000, Jd 2.000
Errors, 200 cells: profile 1.55e-05, Ja 2.53e-05 relative
No half cell, 200 cells: Ja error 6.14e-03, order 1.003, defect 3.3e-15
Nodal scheme: defect 1.39e-04 (100), 3.50e-05 (200), order 1.988
Moving steps: Ja 553.458, Jd 192.611 nm^-1 s^-1
Moving steps: shift of Ja 20.623, estimate 20.419 nm^-1 s^-1
Moving steps: Ja changes by 3.87 %, Jd by -9.61 %
Relaxation time 11.101 ms; step transit 20.99 s
Adatom density 0.0958 of a full double layer
Largest supersaturation 0.609 %
Island barrier 10.96 eV = 90.8 kT at step energy 0.20 eV/nm
log10 of islands per L x L terrace and transit -24.1
Step energy for about one island 0.125 eV/nm
Drift at 5 V/cm, charge 0.1 e: 20.7 nm/s
tests ok
```
